# Minimum oxygen pulse that permanently poisons a metallic sputtering target: test program

```python
"""
Shortest oxygen pulse that permanently poisons a metallic aluminium target.
Result under test: with pressure and collector coverage slaved to the target
coverage theta, d(theta)/dt = R(theta, Q), and the shortest switching pulse is
  tau_min = integral of d(theta)/R(theta, Q_pulse)
from the metallic to the unstable steady state, both taken at the BASE flow.
Near the fold tau_min grows as pi/R_Q*sqrt(2/(|Q_ss''|*(Q_pulse-Q_up))), and
finite storage in gas and collector multiplies that growth by kappa.
Symbols: Q flow (molecules/s), p oxygen pressure (Torr), j ion flux (1/cm2/s),
alpha sticking, gamma sputter yields, b metal sites oxidised per O2 molecule,
N areal storage (sites/cm2), A areas (cm2), S pump speed (cm3/s), V volume (cm3).
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

T = 300.0
torr = C.atm / 760
mass = 2 * 15.999 * C.atomic_mass
PHI = torr / np.sqrt(2 * np.pi * mass * C.k * T) * 1e-4   # 1/cm2/s per Torr
DENS = torr / (C.k * T) * 1e-6                            # 1/cm3 per Torr
SCCM = C.atm / (C.k * 273.15) * 1e-6 / 60                 # molecules/s
P_UNIT = 1e-5                                             # Torr, scales the ODE

base = dict(j=10e-3 / C.e, gm=0.5, gc=0.04, at=0.5, ac=0.5, b=4 / 3,
            At=200.0, Ac=3000.0, S=1e5, V=5e4, Nt=1.5e16, Nc=1e15,
            slope=0.0, ref=0.0)


def params(**changes):
    return SimpleNamespace(**{**base, **changes})


def ion_flux(th, P):
    return P.j * (1 + P.slope * (th - P.ref))


def slaved_pressure(th, Q, P):
    """Positive root of the quadratic left by the two fast balances."""
    a = P.At / P.Ac * ion_flux(th, P)
    metal = a * P.gm * (1 - th)
    h = metal + a * P.gc * th
    lin = P.S * DENS / PHI + P.at * P.At * (1 - th)
    q2 = lin * P.b * P.ac
    q1 = lin * h + P.ac * P.Ac * metal - Q * P.b * P.ac
    return (-q1 + np.sqrt(q1 * q1 + 4 * q2 * Q * h)) / (2 * q2) / PHI


def rate(th, Q, P):
    gain = P.b * P.at * PHI * slaved_pressure(th, Q, P) * (1 - th)
    return (gain - ion_flux(th, P) * P.gc * th) / P.Nt


def steady_pressure(th, P):
    return ion_flux(th, P) * P.gc * th / (P.b * P.at * PHI * (1 - th))


def collector_coverage(th, p, P):
    a = P.At / P.Ac * ion_flux(th, P)
    cover = P.b * P.ac * PHI * p + a * P.gc * th
    return cover / (cover + a * P.gm * (1 - th))


def steady_flow(th, P):
    p = steady_pressure(th, P)
    free = 1 - collector_coverage(th, p, P)
    return p * (P.S * DENS + PHI * (P.at * P.At * (1 - th) + P.ac * P.Ac * free))


def folds(P):
    opt = dict(xatol=1e-10)
    up = minimize_scalar(lambda x: -steady_flow(x, P) / SCCM,
                         bounds=(0.05, 0.8), method="bounded", options=opt).x
    low = minimize_scalar(lambda x: steady_flow(x, P) / SCCM,
                          bounds=(up, 0.9999), method="bounded", options=opt).x
    return up, low


def steady_states(Q, P):
    up, low = folds(P)
    g = lambda x: (steady_flow(x, P) - Q) / SCCM
    return (brentq(g, 1e-6, up, xtol=1e-13), brentq(g, up, low, xtol=1e-13),
            brentq(g, low, 1 - 1e-7, xtol=1e-13))


def passage_time(start, end, Q, P):
    f = lambda x: 1 / rate(x, Q, P)
    mid = folds(P)[0]
    if not start < mid < end:
        return quad(f, start, end, limit=400)[0]
    return quad(f, start, mid, limit=400)[0] + quad(f, mid, end, limit=400)[0]


def tau_min(Q0, Qp, P):
    assert Qp > steady_flow(folds(P)[0], P)
    m, u, _ = steady_states(Q0, P)
    return passage_time(m, u, Qp, P)


def balances(x, Q, P):
    """Complete target, collector and gas balances, nothing slaved."""
    th, tc, u = x
    p = u * P_UNIT
    F = PHI * p
    j = ion_flux(th, P)
    a = P.At / P.Ac * j
    g_target = P.b * P.at * F * (1 - th) - j * P.gc * th
    g_coll = ((P.b * P.ac * F + a * P.gc * th) * (1 - tc)
              - a * P.gm * (1 - th) * tc)
    g_gas = (Q - P.S * DENS * p - P.at * F * (1 - th) * P.At
             - P.ac * F * (1 - tc) * P.Ac)
    return g_target, g_coll, g_gas


def integrate(x0, flow, t_end, P, dense=False):
    stores = (P.Nt, P.Nc, P.V * DENS * P_UNIT)

    def rhs(t, x):
        g = balances(x, flow(t), P)
        return [g[0] / stores[0], g[1] / stores[1], g[2] / stores[2]]
    sol = solve_ivp(rhs, (0, t_end), x0, method="LSODA", rtol=1e-8,
                    atol=1e-10, dense_output=dense)
    assert sol.success
    return sol


def full_state(th, P):
    p = steady_pressure(th, P)
    return [th, collector_coverage(th, p, P), p / P_UNIT]


def tau_by_bisection(Q0, Qp, P, guess, lag=0.0):
    """Shortest switching pulse, judged only by the state long after it."""
    m, u, _ = steady_states(Q0, P)
    decay = (lambda t: np.exp(-t / lag)) if lag else (lambda t: 0.0)
    pulse_flow = lambda t: Qp - (Qp - Q0) * decay(t)
    pulse = integrate(full_state(m, P), pulse_flow, 3 * guess, P, True).sol

    def poisoned(tau):
        jump = pulse_flow(tau) - Q0
        after = integrate(pulse(tau), lambda t: Q0 + jump * decay(t), 200.0, P)
        return after.y[0, -1] > u
    lo, hi = 0.3 * guess, 3 * guess
    assert not poisoned(lo) and poisoned(hi)
    for _ in range(19):
        mid = 0.5 * (lo + hi)
        lo, hi = (lo, mid) if poisoned(mid) else (mid, hi)
    return 0.5 * (lo + hi)


def slowing_parts(th, P):
    """Collector and gas contributions to kappa - 1, from the Jacobian."""
    x = np.array(full_state(th, P), dtype=complex)
    Q = steady_flow(th, P)
    J = np.empty((3, 3))
    for k in range(3):
        y = x.copy()
        y[k] += 1e-20j
        J[:, k] = np.imag(np.array(balances(y, Q, P))) / 1e-20
    follow = -np.linalg.solve(J[1:, 1:], J[1:, 0])
    left = -np.linalg.solve(J[1:, 1:].T, J[0, 1:])
    return left * np.array([P.Nc, P.V * DENS * P_UNIT]) * follow / P.Nt


P = params()
Q0, Qp = 3.5 * SCCM, 4.5 * SCCM
th_f, th_low = folds(P)
Q_up, Q_low = steady_flow(th_f, P), steady_flow(th_low, P)
assert Q_low < Q0 < Q_up < Qp
th_m, th_u, th_p = steady_states(Q0, P)

# The explicit steady curve must make the quadratic-root rate vanish,
# and the rate must have the sign of Q - Q_ss(theta).
for x in np.linspace(0.05, 0.97, 24):
    Qs = steady_flow(x, P)
    assert abs(rate(x, Qs, P)) < 1e-9
    assert rate(x, 1.01 * Qs, P) > 0 > rate(x, 0.99 * Qs, P)

tau = tau_min(Q0, Qp, P)
t_fold = passage_time(th_m, th_f, Qp, P)

# Complete equations with small fast storages must reproduce the integral.
fast = params(V=P.V * 1e-3, Nc=P.Nc * 1e-3)
tau_fast = tau_by_bisection(Q0, Qp, fast, tau)
assert abs(tau_fast / tau - 1) < 2e-3

# With small fast storages, a pulse that only reaches the fold coverage
# must fall back.
x_end = integrate(full_state(th_m, fast), lambda t: Qp, t_fold, fast).y[:, -1]
theta_back = integrate(x_end, lambda t: Q0, 200.0, fast).y[0, -1]
assert abs(theta_back - th_m) < 1e-4

# Below the lower fold even a very long pulse must not switch permanently.
x_end = integrate(full_state(th_m, P), lambda t: Qp, 300.0, P).y[:, -1]
assert x_end[0] > th_low
theta_low_base = integrate(x_end, lambda t: 0.95 * Q_low, 600.0, P).y[0, -1]
assert theta_low_base < th_f

# Inverse-square-root law: local coefficients against quadrature.
step = 1e-3
curv = abs(steady_flow(th_f + step, P) - 2 * Q_up
           + steady_flow(th_f - step, P)) / step**2
p_f = steady_pressure(th_f, P)
a_f = P.At / P.Ac * P.j
metal_f = a_f * P.gm * (1 - th_f)
h_f = metal_f + a_f * P.gc * th_f
dQdp = P.S * DENS + PHI * (P.at * P.At * (1 - th_f) + P.ac * P.Ac * metal_f
                          * h_f / (P.b * P.ac * PHI * p_f + h_f)**2)
R_Q = P.b * P.at * PHI * (1 - th_f) / P.Nt / dQdp
law = lambda d: np.pi / R_Q * np.sqrt(2 / (curv * d))
d1, d2 = 1e-4 * Q_up, 1e-5 * Q_up
growth = tau_min(Q0, Q_up + d2, P) - tau_min(Q0, Q_up + d1, P)
law_ratio = growth / (law(d2) - law(d1))
assert abs(law_ratio - 1) < 5e-3
delta = Qp - Q_up
s = np.sqrt(curv / (2 * delta))
tau_local = law(delta) / np.pi * (np.arctan(s * (th_u - th_f))
                                 + np.arctan(s * (th_f - th_m)))

# Slowing factor: growth of the complete result near the fold.
parts = slowing_parts(th_f, P)
kappa = 1 + parts.sum()
one, full = [], []
for eps in (2e-3, 5e-4):
    one.append(tau_min(Q0, Q_up * (1 + eps), P))
    full.append(tau_by_bisection(Q0, Q_up * (1 + eps), P, one[-1]))
kappa_seen = (full[1] - full[0]) / (one[1] - one[0])
assert abs(kappa_seen / kappa - 1) < 1e-2

# Sizes of neglected effects for the example itself.
tau_full = tau_by_bisection(Q0, Qp, P, tau)
lag = 0.5
tau_lag = tau_by_bisection(Q0, Qp, P, tau, lag)
p_argon = 3e-3
extra_stick = P.j / (PHI * p_argon)
P_imp = params(at=P.at + extra_stick)
tau_imp = tau_min(Q0, Qp, P_imp)
P_volt = params(slope=-0.3, ref=th_m)
tau_volt = tau_min(Q0, Qp, P_volt)

print(f"temperature {T:.0f} K; O2 flux per Torr {PHI:.4e} /cm2/s")
print(f"O2 density per Torr {DENS:.4e} /cm3; 1 sccm = {SCCM:.4e} /s")
print(f"ion current density {P.j*C.e*1e3:.1f} mA/cm2; ion flux {P.j:.4e} /cm2/s")
print(f"yields: metal {P.gm}, oxide {P.gc}; sites per O2 b = {P.b:.4f}")
print(f"sticking: target {P.at}, collector {P.ac}")
print(f"areas: target {P.At:.0f} cm2, collector {P.Ac:.0f} cm2")
print(f"pump {P.S/1e3:.0f} L/s; volume {P.V/1e3:.0f} L")
print(f"storage: target {P.Nt:.2e}, collector {P.Nc:.2e} sites/cm2")
print(f"upper fold: flow {Q_up/SCCM:.4f} sccm, coverage {th_f:.4f}")
print(f"lower fold: flow {Q_low/SCCM:.4f} sccm, coverage {th_low:.4f}")
print(f"base flow {Q0/SCCM:.2f} sccm; pulse flow {Qp/SCCM:.2f} sccm")
for name, x in (("metallic", th_m), ("unstable", th_u), ("poisoned", th_p)):
    px = steady_pressure(x, P)
    print(f"{name}: theta {x:.4f}, collector {collector_coverage(x, px, P):.4f},"
          f" p {px:.3e} Torr")
print(f"pressure at upper fold {p_f:.3e} Torr")
print(f"slaved p at theta_m in pulse {slaved_pressure(th_m, Qp, P):.3e} Torr")
print(f"rate in pulse at theta_m {rate(th_m, Qp, P):.5f} /s")
print(f"rate in pulse at theta_f {rate(th_f, Qp, P):.5f} /s")
print(f"rate in pulse at theta_u {rate(th_u, Qp, P):.5f} /s")
print(f"time to reach fold coverage {t_fold:.3f} s")
print(f"theta 200 s after that short pulse {theta_back:.4f}")
print(f"MINIMUM PULSE tau_min {tau:.3f} s = {tau/60:.4f} min")
print(f"complete equations, fast storages/1000: {tau_fast:.3f} s")
print(f"base at 0.95 Q_low after 300 s pulse: theta {theta_low_base:.4f}")
print(f"R_Q at fold {R_Q*SCCM:.5f} /s/sccm; |Q_ss''| {curv/SCCM:.3f} sccm")
print(f"flow above fold {delta/SCCM:.4f} sccm")
print(f"local estimate: pi form {law(delta):.3f} s, arctan form {tau_local:.3f} s")
print(f"growth near fold, quadrature/law {law_ratio:.5f}")
for q in (4.2, 4.5, 5.0, 6.0, 8.0):
    print(f"pulse flow {q:.1f} sccm: tau_min {tau_min(Q0, q*SCCM, P):.3f} s")
print(f"kappa-1: collector {parts[0]:.4f}, gas {parts[1]:.4f}")
print(f"kappa {kappa:.4f}; from complete equations {kappa_seen:.4f}")
print(f"kappa*tau_min {kappa*tau:.3f} s")
print(f"complete equations, real storages: {tau_full:.3f} s"
      f" ({100*(tau_full/tau-1):+.1f} %)")
print(f"same with flow-controller lag {lag} s: {tau_lag:.3f} s")
print(f"argon {p_argon*1e3:.0f} mTorr: implantation adds {extra_stick:.4f} to sticking")
print(f"with implantation: fold {steady_flow(folds(P_imp)[0], P_imp)/SCCM:.4f} sccm,"
      f" tau_min {tau_imp:.3f} s ({100*(tau_imp/tau-1):+.1f} %)")
print(f"sputter-rate slope {P_volt.slope} per unit coverage:")
print(f"  fold {steady_flow(folds(P_volt)[0], P_volt)/SCCM:.4f} sccm,"
      f" tau_min {tau_volt:.3f} s ({100*(tau_volt/tau-1):+.1f} %)")
print("all assertions hold")
```

Output:

```
temperature 300 K; O2 flux per Torr 3.5853e+20 /cm2/s
O2 density per Torr 3.2188e+16 /cm3; 1 sccm = 4.4780e+17 /s
ion current density 10.0 mA/cm2; ion flux 6.2415e+16 /cm2/s
yields: metal 0.5, oxide 0.04; sites per O2 b = 1.3333
sticking: target 0.5, collector 0.5
areas: target 200 cm2, collector 3000 cm2
pump 100 L/s; volume 50 L
storage: target 1.50e+16, collector 1.00e+15 sites/cm2
upper fold: flow 4.0993 sccm, coverage 0.5089
lower fold: flow 2.4486 sccm, coverage 0.9100
base flow 3.50 sccm; pulse flow 4.50 sccm
metallic: theta 0.3256, collector 0.4730, p 5.043e-06 Torr
unstable: theta 0.7080, collector 0.9104, p 2.533e-05 Torr
poisoned: theta 0.9693, collector 0.9992, p 3.296e-04 Torr
pressure at upper fold 1.082e-05 Torr
slaved p at theta_m in pulse 8.035e-06 Torr
rate in pulse at theta_m 0.03215 /s
rate in pulse at theta_f 0.02423 /s
rate in pulse at theta_u 0.12776 /s
time to reach fold coverage 7.480 s
theta 200 s after that short pulse 0.3256
MINIMUM PULSE tau_min 11.675 s = 0.1946 min
complete equations, fast storages/1000: 11.678 s
base at 0.95 Q_low after 300 s pulse: theta 0.1896
R_Q at fold 0.05358 /s/sccm; |Q_ss''| 34.529 sccm
flow above fold 0.4007 sccm
local estimate: pi form 22.292 s, arctan form 12.737 s
growth near fold, quadrature/law 1.00006
pulse flow 4.2 sccm: tau_min 33.261 s
pulse flow 4.5 sccm: tau_min 11.675 s
pulse flow 5.0 sccm: tau_min 5.355 s
pulse flow 6.0 sccm: tau_min 2.240 s
pulse flow 8.0 sccm: tau_min 0.865 s
kappa-1: collector 0.2254, gas 0.0083
kappa 1.2337; from complete equations 1.2331
kappa*tau_min 14.404 s
complete equations, real storages: 14.902 s (+27.6 %)
same with flow-controller lag 0.5 s: 14.998 s
argon 3 mTorr: implantation adds 0.0580 to sticking
with implantation: fold 3.9737 sccm, tau_min 8.207 s (-29.7 %)
sputter-rate slope -0.3 per unit coverage:
  fold 3.8965 sccm, tau_min 7.825 s (-33.0 %)
all assertions hold
```
